# Gated and ungated plasmons of a two-dimensional electron sheet, part 2

Electrons of charge $-e$, mass $m$ and equilibrium density $n$ per unit area form a thin sheet at $z=0$. Above it, a barrier of thickness $d$ and absolute permittivity $\varepsilon_1$ reaches to a perfectly conducting gate; below lies a deep buffer of permittivity $\varepsilon_2$. We seek the frequency $\omega$ of a small density wave $\delta n\propto\exp(iqx-i\omega t)$, with $q=2\pi/\lambda$, in SI units. The electron velocity is $v$, the potential $\varphi$ (in the sheet $\varphi_s$), the wave's surface charge $\sigma=-e\,\delta n$, and $G(q)=\varphi_s/\sigma$.

A cold, collisionless fluid gave

$$
\delta n=-\frac{ne q^2}{m\omega^2}\varphi , \tag{1}
$$

$$
\omega^2=\frac{ne^2q}{m[\varepsilon_2+\varepsilon_1\coth(qd)]}. \tag{3}
$$

For long waves $\varphi=-(ed/\varepsilon_1)\delta n$ and $\omega=sq$, with

$$
s^2=\frac{ne^2d}{m\varepsilon_1}. \tag{4}
$$

Without the gate, with air ($\varepsilon_0$) above the barrier, the long-wave root law is

$$
\omega=\sqrt{\frac{ne^2q}{m(\varepsilon_2+\varepsilon_0)}} . \tag{8}
$$

A second derivation replaces the sheet by lines parallel to $y$, spaced by $a$, with charge per length $\ell=-ena$ and, at first, one permittivity $\varepsilon$ everywhere below the gate. Each line has an image of charge $-\ell$ at height $2d$ above it. At lateral separation $X$ the pair gives

$$
E_x=\frac{\ell}{2\pi\varepsilon}F(X),
\qquad
F(X)=\frac1X-\frac{X}{X^2+4d^2}
=\frac{4d^2}{X(X^2+4d^2)}. \tag{9}
$$

For small sinusoidal displacements, Newton's law yields

$$
m\omega^2=\frac{e^2na}{2\pi\varepsilon}
\sum_{X\ne0}[-F'(X)][1-\cos(qX)].
$$

The transistor example has $n=10^{13}$ cm$^{-2}$, $d=25$ nm, $m=0.20$ electron masses, and relative permittivities 9.0 (barrier) and 9.5 (buffer), so $s=2.10\times10^6$ m/s. At 1 µm the gated frequency is 1.94 THz, the group velocity $1.79\times10^6$ m/s, and the denominator $s^2q^2/\omega^2=1.174$. At 10 µm the frequency is 0.209 THz gated and 1.54 THz ungated; the ungated exponent $d\ln\omega/d\ln q$ is 0.493. The "second expansion coefficient" is that of $(qd)^2$ in the gated $\omega^2/(s^2q^2)$.

**From the sum to the dispersion.** When $a$ is much smaller than both $d$ and $\lambda$, the summand changes little from one line to the next, and $a\sum$ may be replaced by an integral over $X$. Integrate by parts. The boundary terms vanish: $F$ goes to zero at large $|X|$, while near $X=0$ the product $F(X)[1-\cos(qX)]$ is proportional to $X$. Hence

$$
m\omega^2=\frac{ne^2q}{2\pi\varepsilon}
\int_{-\infty}^{\infty}F(X)\sin(qX)\,dX. \tag{10}
$$

The integral follows from the elementary formula

$$
\int_0^\infty e^{-hk}\sin(kX)\,dk=\frac{X}{X^2+h^2}.
$$

This writes the right side as a sine transform of $\exp(-hk)$. The inverse sine transform, extended to both signs of $X$, gives

$$
\int_{-\infty}^{\infty}\frac{X\sin(qX)}{X^2+h^2}\,dX=\pi e^{-hq}.
$$

The real lines correspond to $h\to0$ and contribute $\pi$. The images have $h=2d$ and the opposite sign. Therefore

$$
\omega^2=\frac{ne^2q}{2m\varepsilon}\left(1-e^{-2qd}\right). \tag{11}
$$

To compare with the fluid result, put $p=e^{-2qd}$ and use $\coth(qd)=(1+p)/(1-p)$. Then $1+\coth(qd)=2/(1-p)$, so (11) is the fluid formula with $\varepsilon_1=\varepsilon_2=\varepsilon$.

The linear law can be seen directly in (10). If $qd\ll1$, the integral gathers its value from $|X|$ of order $d$, where $\sin(qX)\approx qX$. With (9),

$$
\int F(X)\,qX\,dX
=q\int_{-\infty}^{\infty}\frac{4d^2}{X^2+4d^2}\,dX
=2\pi qd,
$$

and (10) gives $\omega^2=ne^2dq^2/(m\varepsilon)$. Without images the same approximation fails: $F=1/X$ would make the integral diverge. Lines up to distances of order $1/q$ then contribute, the integral stays equal to $\pi$, and $\omega^2$ is proportional to $q$. The square root thus records a long-range force, and the linear law a screened one.

A direct sum of these forces was computed for 20001 lines per 1 µm wavelength, with $d=25$ nm, relative permittivity 9 everywhere and the density and mass of the transistor example. It gave 1.9475 THz, against 1.9476 THz from (11). The line spacing here is a numerical device and not the distance between electrons.

**Unequal permittivities.** A sheet charge $\sigma$ at the interface, without a gate, produces the potential

$$
\varphi_0=\frac{\sigma}{q(\varepsilon_1+\varepsilon_2)},
$$

because the field decays as $\exp(-q|z|)$ on both sides. The part going up reaches the gate. An image field of opposite sign returns, and at the sheet its amplitude is $-p\varphi_0$.

An incoming field $e^{qz}$ in the barrier is partly reflected at the interface as $Re^{-qz}$ and partly transmitted as $(1+R)e^{qz}$. The incoming and reflected parts have opposite derivatives, so continuity of displacement gives $\varepsilon_1(1-R)=\varepsilon_2(1+R)$, or

$$
R=\frac{\varepsilon_1-\varepsilon_2}{\varepsilon_1+\varepsilon_2}.
$$

Each further trip to the gate and back multiplies the incoming amplitude by $-Rp$. The incoming amplitudes add up to $-p\varphi_0/(1+Rp)$, and each contributes $1+R$ times itself to the potential in the sheet. The total is

$$
\varphi_s=\varphi_0\left[1-\frac{(1+R)p}{1+Rp}\right]
=\varphi_0\frac{1-p}{1+Rp}.
$$

Without the gate, a line in the interface has the radial field $\ell/[\pi(\varepsilon_1+\varepsilon_2)\rho]$, so $2\varepsilon$ in the line result is replaced by $\varepsilon_1+\varepsilon_2$ and $\omega^2=ne^2q/[m(\varepsilon_1+\varepsilon_2)]$. The gate changes the lateral force, and with it $\omega^2$, by the factor $(1-p)/(1+Rp)$ just found. Since $(\varepsilon_1+\varepsilon_2)(1+Rp)=\varepsilon_1(1+p)+\varepsilon_2(1-p)$,

$$
\omega^2=\frac{ne^2q}{m}
\frac{1-p}{\varepsilon_1(1+p)+\varepsilon_2(1-p)}
=\frac{ne^2q}{m[\varepsilon_2+\varepsilon_1\coth(qd)]}.
$$

This is the fluid result for any two permittivities.

**What each derivation assumes.** The fluid argument assumes a smooth density and one velocity at each point. In return it handles any stack of layers through $G(q)$, and friction is easily added. The line argument assumes a regular array, small relative displacements and a spacing well below $d$ and $\lambda$. It needs no continuity equation, since displaced charges carry their density with them. It does need images, which are simple for a flat gate and flat interfaces.

Both assume cold electrons, a thin sheet, a constant mass, an average Coulomb force, instantaneous fields and an infinite perfect gate. Their agreement cannot test these shared assumptions, which must be relaxed separately.

**Collisions and drift.** Let a constant field maintain a drift velocity $v_0$, let the equilibrium density stay uniform, and let velocity relax towards $v_0$ in a fixed time $\tau$. For the small wave, time derivatives following the drift give $-i\Omega$, with $\Omega=\omega-qv_0$. In the long-wave gated limit,

$$
\Omega\,\delta n=qnv,
\qquad
-i\left(\Omega+\frac i\tau\right)v
=\frac{iqe}{m}\varphi
=-\frac{iqe^2d}{m\varepsilon_1}\delta n .
$$

Substituting $v=\Omega\,\delta n/(qn)$ and cancelling $-i\,\delta n$ gives

$$
\Omega\left(\Omega+\frac i\tau\right)=s^2q^2,
\qquad
\Omega=-\frac{i}{2\tau}\pm\sqrt{s^2q^2-\frac1{4\tau^2}} .
$$

At zero drift, oscillation requires $sq>1/(2\tau)$, or $\lambda<4\pi s\tau$. A rough room-temperature mobility of 1500 cm$^2$/Vs gives $\tau=m\mu/e=0.171$ ps and a longest wave of 4.5 µm (4.4 µm if the full law (3) replaces $sq$). The 10 µm wave in the table is therefore overdamped at 300 K. At 1 µm, $\omega\tau=2.1$, damping lowers the frequency by 2.9 %, and the amplitude decays in time as $\exp[-t/(2\tau)]$. At the group velocity of $1.79\times10^6$ m/s found above, it falls by a factor $e$ in about 0.6 µm; the long-wave estimate $2s\tau$ is 0.72 µm. A rough low-temperature mobility of 10000 cm$^2$/Vs raises these two lengths to about 4 µm and 4.8 µm. In a uniform sheet, a drift of $10^5$ m/s changes the wave speed by 4.8 % of $s$, upward along the drift and downward against it. In a real channel the density is not uniform under such a drift. At the room-temperature mobility the driving field is $v_0/\mu=0.67$ V/µm. Since the gate is at one potential, the voltage between gate and channel changes by 0.67 V over each micrometre. Compared with $end/\varepsilon_1=5.0$ V, this changes the density by about 13 % and $s$ by about 7 %, more than the drift shift itself.

**Velocity spread.** Without collisions, electrons of velocity $v_x$ see the frequency $\omega-qv_x$. Linearising the kinetic equation for the distribution $f_0$ and integrating by parts over $v_x$ replaces $n/\omega^2$ in the density response by

$$
\int\frac{f_0\,d^2v}{(\omega-qv_x)^2}
\approx\frac n{\omega^2}
\left(1+\frac{3q^2\langle v_x^2\rangle}{\omega^2}\right).
$$

The term linear in $v_x$ averages to zero. To first order the squared wave speed becomes $s^2+3\langle v_x^2\rangle$. For a filled Fermi disc $\langle v_x^2\rangle=v_F^2/4$, and here $v_F=4.6\times10^5$ m/s. The full linear kinetic response raises $s$ by 1.78 % at 0 K and 2.05 % at 300 K. These are long-wave values; at 1 µm, where the phase velocity is lower, the frequency rises by about 2.1 % and 2.4 %. The small change with temperature reflects a Fermi energy of 120 meV against a thermal energy of 26 meV.

**Depth of the electron layer.** Let $P(\zeta)$ be the fraction of electrons deeper than $\zeta$ in the buffer. For a long wave with a frozen depth profile, the displacement at $\zeta$ is proportional to $P$. The stored energy then corresponds to an added barrier thickness $(\varepsilon_1/\varepsilon_2)\int P^2d\zeta$.

With the trial density $b^3\zeta^2e^{-b\zeta}/2$, $P=e^{-b\zeta}(1+b\zeta+b^2\zeta^2/2)$ and $\int P^2d\zeta=33/(16b)$. The kinetic energy per electron is $\hbar^2b^2/(8m)$. If the static field vanishes deep in the buffer, the field energy per electron is $33e^2n/(32\varepsilon_2b)$. Setting the derivative of their sum to zero gives $b^3=33me^2n/(8\hbar^2\varepsilon_2)$. The mean depth $3/b$ is 2.4 nm, the added thickness is 1.5 nm, and $s$ rises by 3.0 %. The plasmon quantum of 8 meV is small against the spacing of the levels across the layer, so the profile is not in fact frozen but follows the density. Let $W$ be the field energy per electron. At the minimum the kinetic energy is $W/2$, so the energy per area is $\tfrac32nW\propto n^{5/3}$, and its second derivative in $n$ is $\tfrac53W/n$ instead of the frozen value $2W/n$. The added thickness is then $5/6$ as large, 1.3 nm, and $s$ rises by 2.5 %.

This estimate, like the single Fermi disc used for the velocity spread, puts all electrons in the lowest level of motion across the layer. With no static field deep in the buffer, the gap to the next level is smaller than the Fermi energy of 120 meV, so at this density higher levels would be partly filled. Both shifts are therefore one-level estimates.

**Mass, lattice and retardation.** A simple nonparabolic band obeys $E(1+E/E_g)=\hbar^2k^2/(2m)$. Differentiation gives $\hbar k/v=m(1+2E/E_g)$, the mass with which a slightly shifted Fermi circle responds. For a 3.4 eV gap, counting only the energy of motion along the sheet, this is 1.068 times $m$ and lowers $s$ by 3.2 %. But $E$ is measured from the band edge, so it also contains the kinetic energy across the layer, $\hbar^2b^2/(8m)\approx77$ meV for the trial profile. To first order this adds $2(0.077)/3.4\approx0.045$, which raises the factor to about 1.11 and lowers $s$ by about 5 %.

A single polar lattice mode, with transverse and longitudinal energies of roughly 69 and 91 meV, changes the permittivities little at the plasmon quantum of 8 meV: the frequency falls by 0.3 %. Retardation replaces $q^2$ by $q^2-\varepsilon_r\omega^2/c^2$ in each layer, where $\varepsilon_r$ is the relative permittivity. At 1 µm the relative change of $q^2$ is $4\times10^{-4}$ in the gated barrier and $2\times10^{-3}$ in the ungated buffer. At 10 µm the ungated value is ten times larger: the frequency falls from 1.54 to 1.53 THz, the exponent rises from 0.493 to 0.499, and the group velocity from $7.61\times10^6$ to $7.66\times10^6$ m/s, while the gated values keep their digits. The ungated root law would meet the buffer's light line near 390 µm, so it cannot be continued to arbitrarily long waves.

**The real transistor.** The chosen density, barrier, mass and mobility are rough values typical of an AlGaN/GaN channel. The endless gate is an idealisation: if the gate is not much longer than the wavelength, its edges help to set the resonance. That shift is not estimated here. Among the effects estimated for the 1 µm wave, collisions at 300 K matter most for observing it, because they remove most of the amplitude within one wavelength, although they move the frequency by only 2.9 %. The voltage $U=end/\varepsilon_1$ is 5.0 V, so a 1 % density ripple corresponds to about 50 mV in the long-wave limit; at 1 µm the denominator 1.174 found earlier reduces this to 43 mV. Changing the density by all of $n$ changes the barrier field by 2.0 MV/cm, a size at which leakage and breakdown need their own analysis. Exchange, correlation, gate resistance and tunnelling are also left out. The individual shifts were estimated one at a time and do not amount to a combined prediction.

## Numbers as computed

```
sheet density: 1.0e+13 cm^-2; barrier: 25 nm
mass: 0.20 m_e; eps_r barrier 9.0, buffer 9.5
temperature: 300 K; wavelength: 1.0 um
wave number q: 6.283e+06 m^-1; q d = 0.1571
gated wave speed s: 2.102e+06 m/s
equivalent voltage m s^2/e = e n d/eps1: 5.03 V
linear law s q/2pi: 2.102 THz
gated, full formula: 1.940 THz
finite q d lowers frequency by: 7.7 %
ungated, full formula: 4.621 THz
ungated, pure square-root law: 4.911 THz
wavelength um | gated THz | linear THz | ungated THz | ratio
 10.0 | 0.209 | 0.210 | 1.543 | 7.40
  3.0 | 0.682 | 0.701 | 2.775 | 4.07
  1.0 | 1.940 | 2.102 | 4.621 | 2.38
  0.3 | 5.468 | 7.008 | 7.616 | 1.39
exponent at 10 um: gated 0.992, ungated 0.493
group velocity at 10 um: gated 2.068e+06, ungated 7.613e+06 m/s
exponent at 1 um: gated 0.922, ungated 0.445
group velocity at 1 um: gated 1.790e+06, ungated 2.054e+06 m/s
second expansion coefficient: Poisson 0.776, formula 0.781
charged lines, gated, eps_r 9 all round: 1.9475 THz
formula for the same case: 1.9476 THz
-- neglected effects --
layer: mean depth 2.36 nm, added to d 1.54 nm
layer depth raises s by: 3.0 %
Fermi energy: 120 meV; kT: 25.9 meV
Fermi velocity: 4.588e+05 m/s
velocity spread raises s: 1.78 % at 0 K, 2.05 % at 300 K
gap 3.4 eV: mass factor 1.068, s changes by -3.2 %
drift 1.0e+05 m/s: v0/s = 4.8 %
300 K: mobility 1500 cm2/Vs, tau 0.171 ps, omega tau 2.08
  amplitude decay length 2 s tau: 0.72 um; longest wave 4 pi s tau: 4.5 um
cold: mobility 10000 cm2/Vs, tau 1.137 ps, omega tau 13.86
  amplitude decay length 2 s tau: 4.78 um; longest wave 4 pi s tau: 30.0 um
300 K damping lowers frequency by: 2.9 %
plasmon quantum: 8.02 meV; lattice modes TO 69, LO 91 meV
lattice dispersion changes frequency by: -0.29 %
retardation eps_r (omega/cq)^2: gated 3.8e-04, ungated 2.3e-03
ungated root law meets buffer light line at: 392 um
barrier field change e n/eps1: 2.01 MV/cm
voltage of a 1 % density ripple: 50 mV
```
